APPENDIX A. GYRORADIUS OF H⁺ AND H₃⁺ IN A FILTER FIELD, AND THE DRIFT UNDER A CONSTANT FORCE

A.1 Premises and question

An ion of mass m and charge q moves without collisions and at nonrelativistic speed in a uniform, constant magnetic field 𝐁. Bold letters are vectors, the same plain letters are their magnitudes, and SI units are used. The angle between the velocity 𝐯 and 𝐁 is θ, so that v_∥ = v cos θ is the velocity component along 𝐁 and v_⊥ = v sin θ is the speed perpendicular to it. Without other forces, the gyroradius ρ is the radius of the circle that the orbit traces when projected onto the plane perpendicular to 𝐁.

The filter field of a hydrogen plasma source is modelled as uniform, with B = 10 mT. The ions are H⁺, of mass 1.0073 amu, and H₃⁺, of mass 3.0229 amu, each with q = +e. Each has an assumed kinetic energy K = 1 eV and an assumed angle θ = 30°. There is no electric field until the end of A.6. What are the two gyroradii?

A.2 Wrong attempt

This attempt contains an error, and the radii it reaches are wrong.

(W1) The magnetic force q𝐯×𝐁 is perpendicular to 𝐯 and does no work. The speed v, fixed by ½mv² = K, therefore stays at 13.8 km/s for H⁺ and 7.99 km/s for H₃⁺.

(W2) The magnetic force supplies the centripetal acceleration of the circle:

    m v²/ρ = |q| v B.

(W3) Hence

    ρ = m v/(|q|B),

and the angular frequency is v/ρ = |q|B/m.

Wrong answer: ρ = 14.4 mm for H⁺ and ρ = 25.0 mm for H₃⁺.

A.3 The symptom

The result contradicts the conservation of energy stated in (W1). A circle of radius ρ traversed at angular frequency |q|B/m requires the perpendicular speed ρ|q|B/m, which by (W3) equals v. The magnetic force has no component along 𝐁, so the ion also keeps v_∥ = v cos θ. Together these velocities give the kinetic energy

    ½m(v² + v² cos²θ) = K(1 + cos²θ),

which is 1.75 eV for an ion that was given 1 eV.

The limit θ → 0 shows the same fault. An ion moving along 𝐁 feels no magnetic force and follows a straight line, whose projection onto the perpendicular plane is a point. Formula (W3) does not contain θ and still assigns this ion a finite radius.

The angular frequency does not reveal the slip: the speed cancels from v/ρ, and |q|B/m is the correct value, as A.5 shows.

A.4 The faulty line

The fault is in (W2), where the total speed stands in place of the perpendicular speed on both sides. The magnitude of q𝐯×𝐁 is |q|vB sin θ = |q|v_⊥B, and the circle in the perpendicular plane is traversed at speed v_⊥, with centripetal acceleration v_⊥²/ρ. The line should read

    m v_⊥²/ρ = |q| v_⊥ B.

It agrees with (W2) when 𝐯 is perpendicular to 𝐁, where v_⊥ = v.

A.5 The mended derivation

A constant force 𝐅 is now included, so that the gyration and the drift follow from one equation of motion:

    m d𝐯/dt = q𝐯×𝐁 + 𝐅.   (A1)

Step 1. Split off the parallel motion. Along 𝐁 the magnetic force vanishes, so m dv_∥/dt = F_∥. With 𝐅_⊥ the part of 𝐅 perpendicular to 𝐁, the perpendicular velocity obeys

    m d𝐯_⊥/dt = q𝐯_⊥×𝐁 + 𝐅_⊥.   (A2)

Step 2. Find the constant velocity 𝐯_D that balances 𝐅_⊥. Try

    𝐯_D = 𝐅×𝐁/(qB²).   (A3)

The identity (𝐅×𝐁)×𝐁 = 𝐁(𝐅·𝐁) − 𝐅B² = −B²𝐅_⊥ gives q𝐯_D×𝐁 = −𝐅_⊥, as required.

Step 3. Write 𝐯_⊥ = 𝐯_D + 𝐮. Since 𝐯_D is constant, (A2) becomes

    m d𝐮/dt = q𝐮×𝐁.   (A4)

Step 4. Solve for 𝐮. Take z along 𝐁 and let Ω = qB/m, which carries the sign of q. Then du_x/dt = Ωu_y and du_y/dt = −Ωu_x, with the solution

    u_x = u cos(Ωt + φ),   u_y = −u sin(Ωt + φ),

where u and φ are constants. The vector 𝐮 turns at the cyclotron frequency

    ω_c = |Ω| = |q|B/m.   (A5)

For q > 0 the rotation is clockwise when 𝐁 points towards the viewer; for q < 0 it is anticlockwise.

Step 5. Integrate once more. Relative to a centre that moves across the field with 𝐯_D, the perpendicular position is

    (u/Ω) (sin(Ωt + φ), cos(Ωt + φ)),

a circle of radius

    ρ = u/ω_c = m u/(|q|B),   u = |𝐯_⊥ − 𝐯_D|.   (A6)

Without a force, 𝐯_D = 0 and u = v_⊥, so that

    ρ = m v_⊥/(|q|B) = m v sin θ/(|q|B).   (A7)

With a force, the speed in the gyroradius is the perpendicular speed measured in the frame of the drift.

For a uniform, constant electric field, 𝐅 = q𝐄, the charge cancels from (A3):

    𝐯_E = 𝐄×𝐁/B².   (A8)

This drift depends on neither charge nor mass. A force that does not depend on q gives, by (A3), opposite drifts to charges of opposite sign.

A.6 The size of the error

Dividing (W3) by (A7) gives

    ρ_wrong/ρ = 1/sin θ.

At θ = 30° the slip multiplies the radius by 2.00. The factor contains neither the mass nor the field and is the same for both ions:

Ion | ω_c (s⁻¹) | wrong ρ (mm) | correct ρ (mm)
H⁺ | 9.58 × 10⁵ | 14.4 | 7.22
H₃⁺ | 3.19 × 10⁵ | 25.0 | 12.5

At equal K and θ the correct radius grows as √m, which makes that of H₃⁺ larger by the factor 1.73.

If ions of one energy have isotropically distributed directions instead, the mean of sin θ is ½∫₀^π sin²θ dθ = π/4. The slip then overestimates the mean gyroradius by the factor 4/π = 1.27.

An electric field can make the error differ between the ions. Let 𝐄 be perpendicular to 𝐁, with an assumed magnitude of 20 V/m. By (A8) both ions drift at v_E = E/B = 2.00 km/s. Suppose that at t = 0 each ion has the same K and θ as before, with its perpendicular velocity pointing along 𝐯_E. The perpendicular speeds, 6.92 km/s for H⁺ and 3.99 km/s for H₃⁺, both exceed v_E, so (A6) gives

    ρ = m(v sin θ − v_E)/(|q|B),

which is 5.14 mm for H⁺ and 6.25 mm for H₃⁺. The total speed at t = 0, inserted in (W3), would again give the wrong radii of the table. They are now too large by the factor

    1/(sin θ − v_E/v),

equal to 2.81 for H⁺ and 4.01 for H₃⁺. The slower ion has the larger v_E/v and therefore the larger error.